# Solution key: induction energy of CH₄ above LiF(001)

**Problem.** Fixed ions of charge $\pm q$ occupy an unrelaxed rock-salt half-crystal. Its (001) planes lie at $z=-ld$, $l=0,1,2,\dots$, and a molecule sits in vacuum at $z>0$. Replace each plane by one Fourier mode. Find the potential and the induction energy, then compare them with the point-ion crystal. SI units are used, and the origin is a surface ion of charge $+q$.

**(a) One plane.** A $2d\times2d$ cell holds two charges $+q$ and two charges $-q$. Projecting them on $\cos(\pi x/d)\cos(\pi y/d)$ gives the model density

$$\sigma=\frac{4q}{d^2}\cos\frac{\pi x}{d}\cos\frac{\pi y}{d}.$$

Laplace's equation requires the decay constant $G=\sqrt2\,\pi/d$. Gauss's law at the plane then gives the potential $\sigma e^{-G|z|}/(2\varepsilon_0G)$.

**(b) All planes.** The sign of $\sigma$ alternates with depth, and $\sum_{l\ge0}(-1)^le^{-Gld}=1/(1+e^{-Gd})$. Hence, exactly for this model,

$$\phi=A\,e^{-Gz}\cos\frac{\pi x}{d}\cos\frac{\pi y}{d},\qquad A=\frac{q}{4\pi\varepsilon_0}\,\frac{4\sqrt2}{d\,(1+e^{-Gd})}.$$

**(c) Induction.** Treat the molecule as a point with isotropic polarizability $4\pi\varepsilon_0\alpha'$, where $\alpha'$ is the polarizability volume. Minimising $p^2/(8\pi\varepsilon_0\alpha')-pE$ over the induced dipole $p$ gives $U=-\tfrac12\,4\pi\varepsilon_0\alpha'E^2$. With $\mathbf E=-\nabla\phi$,

$$U=-2\pi\varepsilon_0\alpha'A^2\frac{\pi^2}{d^2}\,e^{-2Gz}\left(\cos^2\frac{\pi x}{d}+\cos^2\frac{\pi y}{d}\right).$$

**(d) Numbers.** The compiled lattice constant $a=$ 4.028 Å (room temperature; Compression behavior of lithium fluoride, NSF PAR) gives $d=a/2=$ 2.014 Å and $G=$ 2.21 Å⁻¹. Assumed model parameters are $q=e$, $\alpha'=$ 2.5 Å³ and $z=$ 3 Å.

| Site | $(x,y)$ | $E$ (V/nm) | $U$ (meV) |
|---|---|---|---|
| Ion | $(0,0)$ | 1.18 | −1.21 |
| Bridge | $(d/2,0)$ | 0.833 | −0.603 |
| Hollow | $(d/2,d/2)$ | 0 | 0 |

**(e) Quadrupole term.** Place charges $p_0,-2p_0,p_0$ at $-s,0,s$ along an axis $\mathbf n$. With $\Theta=\tfrac12\sum_i q_i(3s_i^2-r_i^2)=2p_0s^2$ held fixed as $s\to0$, their energy becomes

$$U_\Theta=\frac{\Theta}{2}\frac{\partial^2\phi}{\partial n^2}.$$

This is $\Theta G^2\phi/2$ for $\mathbf n\parallel z$ and $-\Theta G^2\phi/4$ for $\mathbf n\parallel x$. At fixed lateral position and orientation, $U_\Theta\propto e^{-Gz}$. Raising the molecule by $d$ multiplies $U_\Theta$ by 0.0118 and $U$ by 1.38 × 10⁻⁴. Tetrahedral symmetry makes the quadrupole tensor of CH₄ vanish, so $U_\Theta=0$ for it.

**(f) Comparison with point ions.** The full Fourier series is

$$\phi_{\rm pt}=\frac{q}{4\pi\varepsilon_0d}\sum_{m,n=1,3,5,\dots}\frac{8\cos(m\pi x/d)\cos(n\pi y/d)}{\sqrt{m^2+n^2}}\,\frac{e^{-G_{mn}z}}{1+e^{-G_{mn}d}},$$

with $G_{mn}=\pi\sqrt{m^2+n^2}/d$. Its $m=n=1$ term is the model potential. Every other term has $G_{mn}>G$, so the laws $e^{-2Gz}$ for induction and $e^{-Gz}$ for the quadrupole are the large-$z$ limits wherever the leading coefficient is nonzero. Above the ion, at the height in (d), the terms with $m,n\le9$ change $U$ from −1.2051 to −1.2065 meV, a relative change of 0.11 percent.